# The S(2) sum rule in atoms and in adiabatic TDDFT: verification in Python

```python
# Result under test, in Hartree atomic units:
#     S(2) = sum_n f_n w_n^2 = (4 pi Z / 3) n(0)
# f_n: dipole oscillator strength, w_n: excitation energy,
# Z: nuclear charge, n(0): electron density at the nucleus.
# Adiabatic TDDFT must obey it with its own density when the xc kernel
# is the derivative of the xc potential used for the ground state.
# Omitting a kernel part must change S(2) by -(1/3) int grad n . grad v_part.
# Radial orbitals are u(r) = r R(r), expanded in B-splines.
import numpy as np
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve
from scipy.constants import physical_constants
from pyscf.dft import libxc

pi = np.pi

# ---- Two interacting electrons in one dimension: explicit state sum ----
def model_sum_rule(repulsion, points=50, spacing=0.36):
    """Return sum w^3 |X_0n|^2 and half the expectation of sum v''(x_j)."""
    index = np.arange(points)
    x = (index - (points - 1) / 2) * spacing
    difference = index[:, None] - index[None, :]
    safe = np.where(difference == 0, 1, difference)
    kinetic = np.where(difference == 0, pi**2 / (6 * spacing**2),
                       (-1.0)**np.abs(difference) / (spacing * safe)**2)
    a, b = np.triu_indices(points)
    norm = np.where(a == b, 0.5, np.sqrt(0.5))

    def product_element(i, j, k, l):
        return kinetic[i, k] * (j == l) + (i == k) * kinetic[j, l]

    i, j, k, l = a[:, None], b[:, None], a[None, :], b[None, :]
    hamiltonian = 2 * norm[:, None] * norm[None, :] * (
        product_element(i, j, k, l) + product_element(i, j, l, k))
    soft = x**2 + 2.0
    v = -2.0 / np.sqrt(soft)
    curvature = 2.0 * (soft**-1.5 - 3 * x**2 * soft**-2.5)
    hamiltonian[np.diag_indices(len(a))] += (
        v[a] + v[b] + repulsion / np.sqrt((x[a] - x[b])**2 + 2.0))
    energy, states = eigh(hamiltonian)
    ground = states[:, 0]
    dipole = states.T @ ((x[a] + x[b]) * ground)
    explicit = np.sum((energy - energy[0])**3 * dipole**2)
    expectation = 0.5 * np.sum(ground**2 * (curvature[a] + curvature[b]))
    return explicit, expectation

model_free = model_sum_rule(0.0)
model_interacting = model_sum_rule(1.0)
for explicit, expectation in (model_free, model_interacting):
    assert abs(explicit / expectation - 1) < 5e-4
assert abs(model_free[1] / model_interacting[1] - 1) > 5e-3

# ---- Radial B-spline basis and Gauss quadrature ----
# S(2) weights high energies, so r times a core orbital must be
# represented much more accurately than the orbital energy requires.
degree, intervals, radius = 9, 70, 20.0
breaks = radius * np.expm1(4 * np.linspace(0, 1, intervals + 1)) / np.expm1(4)
knots = np.r_[[0.0] * degree, breaks, [radius] * degree]
basis_size = len(knots) - degree - 1
splines = BSpline(knots, np.eye(basis_size), degree)
spline_slopes = splines.derivative()
gauss_x, gauss_w = np.polynomial.legendre.leggauss(16)
half = np.diff(breaks) / 2
r = (breaks[:-1, None] + half[:, None] * (gauss_x + 1)).ravel()
w = (half[:, None] * gauss_w).ravel()
B, dB = splines(r), spline_slopes(r)
overlap = ((B.T * w) @ B)[1:-1, 1:-1]
stiffness = (dB.T * w) @ dB

def orbitals(l, potential):
    """Energies and spline coefficients for angular momentum l."""
    local = potential + l * (l + 1) / (2 * r**2)
    matrix = 0.5 * stiffness + (B.T * (w * local)) @ B
    return eigh(matrix[1:-1, 1:-1], overlap)

def poisson(source, L):
    """Coefficients of y = r int r_<^L / r_>^(L+1) source(r') dr'."""
    matrix = stiffness + (B.T * (w * L * (L + 1) / r**2)) @ B
    matrix[-1, -1] += L / radius
    rhs = (2 * L + 1) * B[:, 1:].T @ ((w / r) * source).T
    return solve(matrix[1:, 1:], rhs)

# ---- One-electron atoms: sum over the pseudo-states of the basis ----
def one_electron(charge):
    """Return n(0), S(2) from the state sum, and S(2) from n(0)."""
    s_energy, s_coef = orbitals(0, -charge / r)
    p_energy, p_coef = orbitals(1, -charge / r)
    ground = B[:, 1:-1] @ s_coef[:, 0]
    moments = (B[:, 1:-1] @ p_coef).T @ (w * r * ground)
    state_sum = np.sum((2 / 3) * (p_energy - s_energy[0])**3 * moments**2)
    at_nucleus = (spline_slopes(0.0)[1:-1] @ s_coef[:, 0])**2 / (4 * pi)
    from_density = 4 * pi * charge / 3 * at_nucleus
    assert abs(s_energy[0] / (-charge**2 / 2) - 1) < 1e-8
    assert abs(state_sum / from_density - 1) < 1e-5, (
        charge, state_sum, from_density)
    return at_nucleus, state_sum, from_density

h_n0, h_S2, h_rule = one_electron(1)
ion_n0, ion_S2, ion_rule = one_electron(10)

# ---- Neon ground state in the local density approximation ----
Z = 10
filled = {0: 2, 1: 1, 2: 0}          # occupied radial shells for each l

def xc(density, name):
    result = libxc.eval_xc(name, density, spin=0, deriv=2)
    return np.ravel(result[1][0]), np.ravel(result[2][0])

def density_from(values, x, solution):
    total = np.zeros_like(x)
    for l in (0, 1):
        for shell in range(filled[l]):
            u = values[:, 1:-1] @ solution[l][1][:, shell]
            total += 2 * (2 * l + 1) * u**2 / (4 * pi * x**2)
    return total

v_hxc = (Z - 1) * (1 - np.exp(-2 * r)) / r
for iteration in range(300):
    solution = {l: orbitals(l, v_hxc - Z / r) for l in (0, 1)}
    n = density_from(B, r, solution)
    y_hartree = poisson(4 * pi * r**2 * n, 0)
    v_new = B[:, 1:] @ y_hartree / r + xc(n, 'lda,vwn')[0]
    change = np.max(np.abs(v_new - v_hxc) * np.sqrt(n) * r)
    if change < 1e-10:
        break
    v_hxc = v_hxc + 0.4 * (v_new - v_hxc)
assert change < 1e-10, change
solution[2] = orbitals(2, v_hxc - Z / r)
electrons = np.sum(w * 4 * pi * r**2 * n)
assert abs(electrons - Z) < 1e-8

origin_slopes = spline_slopes(0.0)[1:-1] @ solution[0][1][:, :2]
n0_shell = 2 * origin_slopes**2 / (4 * pi)
n0 = np.sum(n0_shell)
rule = 4 * pi * Z * n0 / 3

# Density slope and potential slopes.
n_slope = np.zeros_like(r)
for l in (0, 1):
    for shell in range(filled[l]):
        c = solution[l][1][:, shell]
        u, du = B[:, 1:-1] @ c, dB[:, 1:-1] @ c
        n_slope += 2 * (2*l + 1) * (2*u*du / r**2 - 2*u**2 / r**3) / (4*pi)
step = 1e-4 * r
n_plus = density_from(splines(r + step), r + step, solution)
n_minus = density_from(splines(r - step), r - step, solution)

def xc_slope(name):
    return (xc(n_plus, name)[0] - xc(n_minus, name)[0]) / (2 * step)

hartree_slope = dB[:, 1:] @ y_hartree / r - B[:, 1:] @ y_hartree / r**2
x_slope, full_xc_slope = xc_slope('lda,'), xc_slope('lda,vwn')
f_x, f_xc = xc(n, 'lda,')[1], xc(n, 'lda,vwn')[1]

def force_integral(potential_slope):
    return -np.sum(w * 4 * pi * r**2 * n_slope * potential_slope) / 3

external_force = force_integral(Z / r**2)
assert abs(external_force / rule - 1) < 1e-6

# Rigid displacement: the kernel acting on grad n must give grad v.
shifted_hartree = B[:, 1:] @ poisson(4 * pi / 3 * r**2 * n_slope, 1) / r
hartree_error = np.max(np.abs(r**2 * (shifted_hartree - hartree_slope)))
assert hartree_error < 1e-5, hartree_error
dense = n > 1e-6
xc_error = np.max(np.abs(f_xc * n_slope - full_xc_slope)[dense])
assert xc_error < 1e-5 * np.max(np.abs(full_xc_slope[dense])), xc_error

# ---- Neon dipole response: all spin-singlet occupied-virtual pairs ----
gaps, products = [], []
for l in (0, 1):
    for shell in range(filled[l]):
        u_occ = B[:, 1:-1] @ solution[l][1][:, shell]
        for l_final in (l - 1, l + 1):
            if l_final < 0:
                continue
            first = filled[l_final]
            virtual = B[:, 1:-1] @ solution[l_final][1][:, first:]
            weight = 2 * max(l, l_final) / 3      # spin and angular sum
            gaps.append(solution[l_final][0][first:] - solution[l][0][shell])
            products.append(np.sqrt(weight) * (virtual * u_occ[:, None]).T)
gap, product = np.concatenate(gaps), np.vstack(products)
assert gap.min() > 0
dipole = product @ (w * r)

# Occupied-occupied terms cancel: pair sum equals -grad n / 2.
pair_sum = (gap * dipole) @ product
expected_sum = -2 * pi / 3 * r**2 * n_slope
pair_error = np.max(np.abs(pair_sum - expected_sum)) / np.max(expected_sum)
assert pair_error < 1e-4, pair_error

K_hartree = ((w / r) * product) @ B[:, 1:] @ poisson(product, 1)

def local_coupling(kernel):
    return (product * (w * 3 * kernel / (4 * pi * r**2))) @ product.T

def response_moments(coupling):
    """S(0) and S(2) summed from excitation energies and strengths.

    The response matrix is M^T M. Singular values of M are the excitation
    energies, so large energies are never squared before diagonalization.
    The Cholesky step fails if there is an instability in the spin-singlet
    dipole channel; it does not test other channels.
    """
    root = np.sqrt(gap)
    lower = np.linalg.cholesky(np.diag(gap) + coupling + coupling.T)
    _, energies, vectors = np.linalg.svd(lower.T * root[None, :])
    strengths = 2 * (vectors @ (root * dipole))**2
    return np.sum(strengths), np.sum(strengths * energies**2)

S0, S2 = response_moments(K_hartree + local_coupling(f_xc))
S2_x = response_moments(K_hartree + local_coupling(f_x))[1]
S2_h = response_moments(K_hartree)[1]
S2_bare = response_moments(np.zeros_like(K_hartree))[1]

# Force integrals of the potential parts whose kernels are omitted.
shift_c = force_integral(full_xc_slope - x_slope)
shift_xc = force_integral(full_xc_slope)
shift_hxc = force_integral(hartree_slope + full_xc_slope)
assert abs(S0 / Z - 1) < 1e-5, S0
assert abs(S2 / rule - 1) < 1e-5, (
    S2, rule, S2_h, S2_bare, shift_xc, shift_hxc, pair_error)
for value, shift in ((S2_x, shift_c), (S2_h, shift_xc), (S2_bare, shift_hxc)):
    assert abs((value - S2) / shift - 1) < 2e-3, (value - S2, shift)
    assert abs(value - rule) > 10 * abs(S2 - rule), (value, S2, rule)

hartree_eV = physical_constants['Hartree energy in eV'][0]
print('ONE-DIMENSIONAL TWO-ELECTRON MODEL (atomic units)')
print(f'No repulsion: state sum            {model_free[0]:.6f}')
print(f'No repulsion: half <sum v\'\'>       {model_free[1]:.6f}')
print(f'With repulsion: state sum          {model_interacting[0]:.6f}')
print(f'With repulsion: half <sum v\'\'>     {model_interacting[1]:.6f}')
print('HYDROGEN')
print(f'Density at nucleus                 {h_n0:.6f} bohr^-3')
print(f'S(2), state sum                    {h_S2:.6f} hartree^2')
print(f'S(2), from density at nucleus      {h_rule:.6f} hartree^2')
print('ONE-ELECTRON ION, Z = 10')
print(f'Density at nucleus                 {ion_n0:.4f} bohr^-3')
print(f'S(2), state sum                    {ion_S2:.3f} hartree^2')
print(f'S(2), from density at nucleus      {ion_rule:.3f} hartree^2')
print('NEON, LDA (Slater exchange, VWN correlation)')
print(f'Nuclear charge Z                   {Z}')
print(f'Radial box                         {radius:.1f} bohr')
print(f'B-spline degree, intervals         {degree}, {intervals}')
print(f'Coupled radial excitation pairs    {len(gap)}')
print(f'Largest orbital energy gap         {gap.max():.2e} hartree')
print(f'1s orbital energy                  {solution[0][0][0]:.5f} hartree')
print(f'2s orbital energy                  {solution[0][0][1]:.5f} hartree')
print(f'2p orbital energy                  {solution[1][0][0]:.5f} hartree')
print(f'Density at nucleus from 1s         {n0_shell[0]:.4f} bohr^-3')
print(f'Density at nucleus from 2s         {n0_shell[1]:.4f} bohr^-3')
print(f'Total density at nucleus           {n0:.4f} bohr^-3')
print(f'1s share of density at nucleus     {100*n0_shell[0]/n0:.2f} percent')
print(f'Pair-sum error relative to maximum {pair_error:.1e}')
print(f'S(0), matched kernel               {S0:.6f}')
print(f'S(2), matched kernel               {S2:.3f} hartree^2')
print(f'S(2), from density at nucleus      {rule:.3f} hartree^2')
print(f'S(2), matched kernel, converted    {S2*hartree_eV**2:.5e} eV^2')
print(f'Relative mismatch                  {abs(S2/rule-1):.1e}')
print(f'sqrt(S(2)/S(0))                    {np.sqrt(S2/S0):.3f} hartree')
print('NEON, KERNEL PARTS OMITTED (same LDA ground state)')
print(f'S(2), correlation omitted          {S2_x:.3f} hartree^2')
print(f'  change from state sums           {S2_x-S2:.3f} hartree^2')
print(f'  change from force integral       {shift_c:.3f} hartree^2')
print(f'S(2), all xc omitted               {S2_h:.3f} hartree^2')
print(f'  change from state sums           {S2_h-S2:.3f} hartree^2')
print(f'  change from force integral       {shift_xc:.3f} hartree^2')
print(f'S(2), whole kernel omitted         {S2_bare:.3f} hartree^2')
print(f'  change from state sums           {S2_bare-S2:.3f} hartree^2')
print(f'  change from force integral       {shift_hxc:.3f} hartree^2')
print(f'  relative change                  {100*(S2_bare/S2-1):.2f} percent')
print('all tests passed')
```

Running it gives:

```
ONE-DIMENSIONAL TWO-ELECTRON MODEL (atomic units)
No repulsion: state sum            0.263332
No repulsion: half <sum v''>       0.263332
With repulsion: state sum          0.220168
With repulsion: half <sum v''>     0.220156
HYDROGEN
Density at nucleus                 0.318310 bohr^-3
S(2), state sum                    1.333333 hartree^2
S(2), from density at nucleus      1.333333 hartree^2
ONE-ELECTRON ION, Z = 10
Density at nucleus                 318.3099 bohr^-3
S(2), state sum                    13333.334 hartree^2
S(2), from density at nucleus      13333.333 hartree^2
NEON, LDA (Slater exchange, VWN correlation)
Nuclear charge Z                   10
Radial box                         20.0 bohr
B-spline degree, intervals         9, 70
Coupled radial excitation pairs    304
Largest orbital energy gap         1.47e+06 hartree
1s orbital energy                  -30.30585 hartree
2s orbital energy                  -1.32281 hartree
2p orbital energy                  -0.49803 hartree
Density at nucleus from 1s         581.5483 bohr^-3
Density at nucleus from 2s         32.9818 bohr^-3
Total density at nucleus           614.5301 bohr^-3
1s share of density at nucleus     94.63 percent
Pair-sum error relative to maximum 4.4e-08
S(0), matched kernel               10.000000
S(2), matched kernel               25741.334 hartree^2
S(2), from density at nucleus      25741.375 hartree^2
S(2), matched kernel, converted    1.90604e+07 eV^2
Relative mismatch                  1.6e-06
sqrt(S(2)/S(0))                    50.736 hartree
NEON, KERNEL PARTS OMITTED (same LDA ground state)
S(2), correlation omitted          25743.585 hartree^2
  change from state sums           2.251 hartree^2
  change from force integral       2.251 hartree^2
S(2), all xc omitted               26032.012 hartree^2
  change from state sums           290.678 hartree^2
  change from force integral       290.678 hartree^2
S(2), whole kernel omitted         25328.273 hartree^2
  change from state sums           -413.061 hartree^2
  change from force integral       -413.061 hartree^2
  relative change                  -1.60 percent
all tests passed
```
